**Following a methyl torsion when hydrogen labels change**

The program tests the torsion $\theta=\arg(z)/3$, where $z$ is the mean of $e^{3i\phi_k}$ over the three hydrogen dihedrals $\phi_k$, and its continuation from frame to frame. It asserts the orders of the distortion errors, the 80° spread at which $z$ can first vanish, and the 120° slip caused by a loop around a zero. It also compares the gradient weights with finite differences and the free-rotation misread fraction with random sampling. A 10 ps trajectory of a model CH$_3$SiCl$_3$ molecule provides labelled motion against which randomly relabelled frames are compared. Frame intervals of 10 and 20 fs recover 13.138 turns, while 40 and 80 fs fail because some steps exceed 60°. Unwrapping the relabelled dihedrals one by one gives 16.805 turns even at 10 fs. The remaining output estimates quantum effects and the time between gas collisions for rough model parameters.

## Verification by program

```python
"""Methyl torsion that does not depend on how the hydrogens are labelled.

Result under test: with phi_k the dihedral R-M-C-H_k of hydrogen k,
    z = mean_k exp(3 i phi_k),   theta = arg(z) / 3   (modulo 120 degrees),
and along a trajectory theta grows by arg(z_new * conj(z_old)) / 3.
This follows the true rotation if theta changes by less than 60 degrees per
frame and the path does not encircle a zero of z.
Symbols: R reference atom, M centre, C methyl carbon, delta_k deviation of
phi_k from a perfect 120-degree pattern (zero sum), w_k gradient weights.
Model: CH3SiCl3 with pair springs and H...Cl repulsion, rough parameters.
Internal units: eV, angstrom, atomic mass unit and the time unit they imply.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import erfc

rng = np.random.default_rng(7)
deg = np.pi / 180
time_unit_fs = np.sqrt(const.atomic_mass * 1e-20 / const.e) * 1e15
hbar = const.hbar / const.e / (time_unit_fs * 1e-15)
temperature = 1000.0
kT = const.k * temperature / const.e


def wrap(angle):
    return np.angle(np.exp(1j * angle))


def dihedral_phasors(ref, metal, carbon, hydrogens):
    """exp(i phi_k) from projections normal to the M-C axis."""
    u = carbon - metal
    u = u / np.linalg.norm(u, axis=-1, keepdims=True)
    p = ref - metal
    p = p - np.sum(p * u, axis=-1, keepdims=True) * u
    q = hydrogens - carbon[..., None, :]
    # the part of q along u drops out of both products below
    real = np.sum(p[..., None, :] * q, axis=-1)
    imag = np.sum(np.cross(u, p)[..., None, :] * q, axis=-1)
    e = real + 1j * imag
    return e / np.abs(e)


def third_harmonic(phasors):
    return np.mean(phasors**3, axis=-1)


def unwrapped_torsion(z):
    steps = np.angle(z[1:] * np.conj(z[:-1])) / 3
    return np.angle(z[0]) / 3 + np.concatenate(([0.0], np.cumsum(steps)))


def labelled_dihedrals(x):
    """Independent road: dihedrals from plane normals, labels kept."""
    b1 = (x[..., 0, :] - x[..., 2, :])[..., None, :]
    b2 = (x[..., 1, :] - x[..., 0, :])[..., None, :]
    b3 = x[..., 5:8, :] - x[..., 1, :][..., None, :]
    n1, n2 = np.cross(b1, b2), np.cross(b2, b3)
    y = np.linalg.norm(b2, axis=-1) * np.sum(b1 * n2, axis=-1)
    return np.arctan2(y, np.sum(n1 * n2, axis=-1))


def distortions(phi):
    d = wrap(phi - phi[..., :1] - 2 * np.pi * np.arange(3) / 3)
    return d - d.mean(axis=-1, keepdims=True)


def z_of_molecule(x):
    return third_harmonic(dihedral_phasors(
        x[..., 2, :], x[..., 0, :], x[..., 1, :], x[..., 5:8, :]))


# ---- which harmonic survives for an ideal methyl group
ideal = 0.37 + 2 * np.pi * np.arange(3) / 3
harmonics = [abs(np.mean(np.exp(1j * n * ideal))) for n in range(1, 7)]
assert np.allclose(harmonics, [0, 0, 1, 0, 0, 1], atol=1e-12)

# ---- small distortions: leading terms, checked by the order of the remainder
pattern = np.array([0.05, 0.03, -0.08])
phase_rest, size_rest = [], []
for scale in (1.0, 0.5):
    d = scale * pattern
    zd = np.mean(np.exp(3j * d))
    phase_rest.append(np.angle(zd) / 3 + 1.5 * np.prod(d))
    size_rest.append(abs(zd) - 1 + 4.5 * np.mean(d**2))
phase_order = np.log2(abs(phase_rest[0] / phase_rest[1]))
size_order = np.log2(abs(size_rest[0] / size_rest[1]))
assert abs(phase_order - 5) < 0.1 and abs(size_order - 4) < 0.1

# ---- smallest spread of delta at which z vanishes, by a search in whole degrees
a, b = np.meshgrid(np.arange(-100, 101), np.arange(-100, 101))
z_grid = (1 + np.exp(3j * a * deg) + np.exp(3j * b * deg)) / 3
spread = np.maximum(np.maximum(a, b), 0) - np.minimum(np.minimum(a, b), 0)
critical_spread = spread[np.abs(z_grid) < 1e-10].min()
assert critical_spread == 80

# ---- loops of the distortion that do and do not encircle a zero of z
s = np.linspace(0, 2 * np.pi, 401)[:, None]
circle = 5 * (np.cos(s) * np.array([1, -1, 0]) / np.sqrt(2)
              + np.sin(s) * np.array([1, 1, -2]) / np.sqrt(6))
slips = []
for centre in (40, 20):
    phi_loop = ideal + (np.array([centre, -centre, 0]) + circle) * deg
    th = unwrapped_torsion(third_harmonic(np.exp(1j * phi_loop)))
    slips.append((th[-1] - th[0]) / deg)
assert abs(abs(slips[0]) - 120) < 1e-6 and abs(slips[1]) < 1e-6

# ---- molecular model: atom order Si, C, Cl, Cl, Cl, H, H, H
kinds = ["Si", "C", "Cl", "Cl", "Cl", "H", "H", "H"]
mass_of = {"Si": 27.977, "C": 12.0, "Cl": 34.969, "H": 1.00783}
mass = np.array([mass_of[k] for k in kinds])
r_SiC, r_SiCl, r_CH, tilt = 1.86, 2.02, 1.09, 110 * deg


def build(torsion):
    x = np.zeros((8, 3))
    x[1, 2] = r_SiC
    for k in range(3):
        az = 2 * np.pi * k / 3
        x[2 + k] = r_SiCl * np.array([np.sin(tilt) * np.cos(az),
                                      np.sin(tilt) * np.sin(az), np.cos(tilt)])
        az += torsion
        x[5 + k] = x[1] + r_CH * np.array([np.sin(tilt) * np.cos(az),
                                           np.sin(tilt) * np.sin(az),
                                           -np.cos(tilt)])
    return x


pairs = list(itertools.combinations(range(8), 2))
incidence = np.zeros((len(pairs), 8))
for row, (i, j) in enumerate(pairs):
    incidence[row, i], incidence[row, j] = 1, -1
spring_of = {("Si", "C"): 19.0, ("Si", "Cl"): 18.0, ("C", "Cl"): 2.0,
             ("Cl", "Cl"): 2.0, ("Si", "H"): 3.0, ("C", "H"): 30.0,
             ("H", "H"): 3.5, ("Cl", "H"): 0.0}
spring = np.array([spring_of[(kinds[i], kinds[j])] for i, j in pairs])
repels = (spring == 0).astype(float)
staggered = build(60 * deg)
rest_length = np.linalg.norm(incidence @ staggered, axis=1)
decay = 0.30
barrier = 0.08


def repulsion_sum(x):
    r = np.linalg.norm(incidence @ x, axis=1)
    return np.sum(repels * np.exp(-r / decay))


strength = repels * barrier / (repulsion_sum(build(0.0))
                               - repulsion_sum(staggered))


def energy_forces(x):
    d = incidence @ x
    r = np.sqrt((d * d).sum(axis=1))
    stretch = r - rest_length
    rep = strength * np.exp(-r / decay)
    slope = spring * stretch - rep / decay
    energy = 0.5 * (spring * stretch * stretch).sum() + rep.sum()
    return energy, -incidence.T @ (d * (slope / r)[:, None])


scan = np.array([energy_forces(build(2 * np.pi * n / 12))[0] for n in range(12)])
fourier = np.fft.rfft(scan) / 12
sixfold_ratio = abs(fourier[6].real / (2 * fourier[3].real))
assert abs((scan[0] - scan[2]) - barrier) < 1e-9


def flat_energy(v):
    e, f = energy_forces(v.reshape(8, 3))
    return e, -f.ravel()


relaxed = minimize(flat_energy, staggered.ravel(), jac=True, method="BFGS",
                   options={"gtol": 1e-7, "maxiter": 2000}).x.reshape(8, 3)
assert np.abs(energy_forces(relaxed)[1]).max() < 1e-5

# ---- normal modes: thermal and zero-point width of delta
h = 1e-4
hessian, delta_slope = np.zeros((24, 24)), np.zeros(24)
for c in range(24):
    shift = np.zeros(24)
    shift[c] = h
    plus, minus = relaxed + shift.reshape(8, 3), relaxed - shift.reshape(8, 3)
    hessian[c] = -(energy_forces(plus)[1] - energy_forces(minus)[1]).ravel() / (2 * h)
    delta_slope[c] = (distortions(labelled_dihedrals(plus))[0]
                      - distortions(labelled_dihedrals(minus))[0]) / (2 * h)
root_mass = np.sqrt(np.repeat(mass, 3))
hessian = 0.5 * (hessian + hessian.T) / np.outer(root_mass, root_mass)
values, modes = np.linalg.eigh(hessian)
assert np.abs(values[:6]).max() < 1e-3 and values[6] > 1e-2
omega = np.sqrt(values[6:])
share = ((delta_slope / root_mass) @ modes[:, 6:])**2
delta_classical = np.sqrt(np.sum(share * kT / omega**2))
delta_quantum = np.sqrt(np.sum(share * hbar / (2 * omega)
                               / np.tanh(hbar * omega / (2 * kT))))

# ---- constant-energy trajectory, tumbling and vibrating
dt_fs, n_steps, start_spin = 0.25, 40000, 0.03
dt = dt_fs / time_unit_fs
x = relaxed.copy()
v = rng.normal(size=(8, 3)) * np.sqrt(2 * kT / mass)[:, None]
v -= (mass[:, None] * v).sum(axis=0) / mass.sum()
axis = (x[1] - x[0]) / np.linalg.norm(x[1] - x[0])
tangent = np.cross(axis, x[5:8] - x[1])
spin_now = np.sum(tangent * v[5:8]) / np.sum(tangent**2)
v[5:8] += (start_spin * time_unit_fs - spin_now) * tangent
path = np.empty((n_steps + 1, 8, 3))
total = np.empty(n_steps + 1)
inv_mass = 1 / mass[:, None]
e_pot, f = energy_forces(x)
path[0], total[0] = x, e_pot + 0.5 * np.sum(mass[:, None] * v * v)
for n in range(1, n_steps + 1):
    v = v + 0.5 * dt * f * inv_mass
    x = x + dt * v
    e_pot, f = energy_forces(x)
    v = v + 0.5 * dt * f * inv_mass
    path[n], total[n] = x, e_pot + 0.5 * (mass[:, None] * v * v).sum()
energy_error = np.abs(total - total[0]).max()
assert energy_error < 0.02

# ---- truth: each labelled hydrogen followed at every time step
phi_all = labelled_dihedrals(path)
true_mean = np.unwrap(phi_all, axis=0).mean(axis=1)
z_all = z_of_molecule(path)
theta_all = unwrapped_torsion(z_all)
sector = 2 * np.pi / 3
offset = sector * np.round((true_mean[0] - theta_all[0]) / sector)
deviation = np.abs(theta_all + offset - true_mean).max()
delta_all = distortions(phi_all)
max_spread = np.ptp(delta_all, axis=1).max()
assert max_spread < critical_spread * deg
assert deviation < 15 * deg
true_turns = (true_mean[-1] - true_mean[0]) / (2 * np.pi)

# ---- shuffled hydrogens at several frame intervals
rows = []
for interval_fs in (10, 20, 40, 80):
    stride = int(round(interval_fs / dt_fs))
    frames = path[::stride].copy()
    order = np.argsort(rng.random((len(frames), 3)), axis=1)
    frames[:, 5:8] = np.take_along_axis(frames[:, 5:8], order[:, :, None], axis=1)
    theta = unwrapped_torsion(z_of_molecule(frames))
    reference = theta_all[::stride]
    largest_step = np.abs(np.diff(reference)).max()
    error = np.abs(theta - reference).max()
    assert (error < 1e-8) == (largest_step < np.pi / 3)
    rows.append((interval_fs, largest_step / deg,
                 (theta[-1] - theta[0]) / (2 * np.pi), error / deg))
    if interval_fs == 10:
        naive = np.unwrap(labelled_dihedrals(frames), axis=0).mean(axis=1)
        naive_turns = (naive[-1] - naive[0]) / (2 * np.pi)
        drift = (naive - naive[0]) - (true_mean[::stride] - true_mean[0])
        naive_error = np.abs(drift).max() / deg
assert rows[0][3] < 1e-6 and rows[-1][3] > 60 and naive_error > 60

# ---- most distorted saved frame, and the gradient weights there
worst = 40 * int(np.argmin(np.abs(z_all[::40])))
snap, phi_snap, z_snap = path[worst], phi_all[worst], z_all[worst]
theta_snap = np.angle(z_snap) / 3
weights = np.cos(3 * (phi_snap - theta_snap)) / (3 * abs(z_snap))
for _ in range(5):
    push = 1e-5 * rng.normal(size=(8, 3))
    d_phi = wrap(labelled_dihedrals(snap + push) - labelled_dihedrals(snap - push))
    d_theta = np.angle(z_of_molecule(snap + push)
                       * np.conj(z_of_molecule(snap - push))) / 3
    assert abs(d_theta - weights @ d_phi) < 1e-9
assert abs(weights.sum() - 1) < 1e-10

# ---- misread steps for thermal free flight: sampling against the formula
radius2 = np.sum(np.cross(relaxed - relaxed[0], axis)**2, axis=1)
I_methyl = np.sum((mass * radius2)[5:8])
I_frame = np.sum((mass * radius2)[2:5])
I_red = I_methyl * I_frame / (I_methyl + I_frame)
spin_rms = np.sqrt(kT / I_red) / time_unit_fs


def misread_fraction(interval_fs):
    return erfc(np.pi / (3 * np.sqrt(2) * interval_fs * spin_rms))


n_draw = 400000
turn = 40 / time_unit_fs * (rng.normal(size=n_draw) * np.sqrt(kT / I_methyl)
                            - rng.normal(size=n_draw) * np.sqrt(kT / I_frame))
sampled = np.mean(np.abs(np.angle(np.exp(3j * turn)) / 3 - turn) > 1e-6)
expected = misread_fraction(40)
assert abs(sampled - expected) < 5 * np.sqrt(expected / n_draw)

# ---- neglected effects: quantum torsion and gas collisions
B = hbar**2 / (2 * I_red)
m = np.arange(-60, 61)
H = np.diag(B * m**2 + barrier / 2)
H += barrier / 4 * (np.eye(121, k=3) + np.eye(121, k=-3))
levels = np.linalg.eigvalsh(H)
grid = np.arange(720) * 2 * np.pi / 720
boltzmann = np.mean(np.exp(-barrier / 2 * (1 + np.cos(3 * grid)) / kT))
Z_ratio = np.sum(np.exp(-levels / kT)) / (np.sqrt(np.pi * kT / B) * boltzmann)
assert abs(Z_ratio - 1) < 0.05
pressure_torr, diameter = 100.0, 5.0
density = pressure_torr * const.torr / (const.k * temperature)
m_H2 = 2 * mass_of["H"]
mu = m_H2 * mass.sum() / (m_H2 + mass.sum()) * const.atomic_mass
speed = np.sqrt(8 * const.k * temperature / (np.pi * mu))
collision_ps = 1e12 / (density * np.pi * (diameter * 1e-10)**2 * speed)
assert collision_ps > n_steps * dt_fs / 1000

print(f"temperature {temperature:.0f} K, kT {kT:.4f} eV")
print(f"bonds SiC {r_SiC}, SiCl {r_SiCl}, CH {r_CH} angstrom")
print(f"tilt of Cl and H bonds from the axis bond {tilt/deg:.0f} deg")
print(f"rigid barrier {barrier:.3f} eV, repulsion decay {decay:.2f} angstrom")
print(f"sixfold/threefold amplitude {sixfold_ratio:.4f}")
print("ideal |mean exp(i n phi)|, n=1..6:", " ".join(f"{q:.0f}" for q in harmonics))
print(f"order of remainder: phase {phase_order:.2f}, modulus {size_order:.2f}")
print(f"smallest spread of delta with z=0: {critical_spread} deg")
print(f"slip, loop around zero of z {slips[0]:.1f} deg")
print(f"slip, loop elsewhere {abs(slips[1]):.1f} deg")
print(f"time step {dt_fs} fs, length {n_steps*dt_fs/1000:.0f} ps")
print(f"starting methyl spin {start_spin} rad/fs")
print(f"largest total-energy error {energy_error:.5f} eV")
print(f"true net rotation {true_turns:.4f} turns")
print(f"largest |theta - labelled mean| {deviation/deg:.3f} deg")
print(f"largest spread of delta {max_spread/deg:.2f} deg")
print(f"smallest |z| over all steps {np.abs(z_all).min():.4f}")
print("shuffled: interval fs, largest true step deg, turns, max error deg")
for row in rows:
    print(f"  {row[0]:3d}  {row[1]:7.2f}  {row[2]:9.4f}  {row[3]:9.2f}")
print(f"one-by-one unwrapping, shuffled, 10 fs: {naive_turns:.4f} turns")
print(f"  its largest error {naive_error:.1f} deg")
print(f"most distorted 10 fs frame at {worst*dt_fs:.0f} fs")
print("  phi_k (deg):", " ".join(f"{q/deg:.2f}" for q in phi_snap))
print("  delta_k (deg):", " ".join(f"{q/deg:.2f}" for q in delta_all[worst]))
print(f"  z = {z_snap.real:.4f} {z_snap.imag:+.4f} i, |z| {abs(z_snap):.4f}")
print(f"  theta {theta_snap/deg:.3f} deg")
print("  weights:", " ".join(f"{q:.4f}" for q in weights))
print(f"inertia methyl {I_methyl:.3f}, SiCl3 {I_frame:.1f} amu angstrom^2")
print(f"reduced inertia {I_red:.3f} amu angstrom^2")
print(f"thermal rms relative spin {spin_rms:.5f} rad/fs")
print(f"misread fraction 10 fs {misread_fraction(10):.2e}")
print(f"misread fraction 40 fs {expected:.4f}, sampled {sampled:.4f}")
print(f"interval for 5 rms spins {np.pi/3/(5*spin_rms):.1f} fs")
print(f"rms delta classical {delta_classical/deg:.2f} deg")
print(f"rms delta quantum {delta_quantum/deg:.2f} deg")
print(f"rms delta in trajectory {np.sqrt(np.mean(delta_all**2))/deg:.2f} deg")
print(f"tunnelling splitting for the rigid barrier {levels[1]-levels[0]:.2e} eV")
print(f"quantum/classical torsional partition function {Z_ratio:.4f}")
print(f"H2 pressure {pressure_torr:.0f} Torr, diameter {diameter:.0f} angstrom")
print(f"mean time between collisions {collision_ps:.0f} ps")
print("every check passed")
```

Output:

```
temperature 1000 K, kT 0.0862 eV
bonds SiC 1.86, SiCl 2.02, CH 1.09 angstrom
tilt of Cl and H bonds from the axis bond 110 deg
rigid barrier 0.080 eV, repulsion decay 0.30 angstrom
sixfold/threefold amplitude 0.0146
ideal |mean exp(i n phi)|, n=1..6: 0 0 1 0 0 1
order of remainder: phase 5.01, modulus 4.00
smallest spread of delta with z=0: 80 deg
slip, loop around zero of z 120.0 deg
slip, loop elsewhere 0.0 deg
time step 0.25 fs, length 10 ps
starting methyl spin 0.03 rad/fs
largest total-energy error 0.00142 eV
true net rotation 13.1385 turns
largest |theta - labelled mean| 6.255 deg
largest spread of delta 60.50 deg
smallest |z| over all steps 0.3247
shuffled: interval fs, largest true step deg, turns, max error deg
   10    30.42    13.1380       0.00
   20    48.56    13.1380       0.00
   40    87.15     0.8047    4440.00
   80   155.32    -0.5287    4920.00
one-by-one unwrapping, shuffled, 10 fs: 16.8051 turns
  its largest error 1920.0 deg
most distorted 10 fs frame at 5240 fs
  phi_k (deg): 174.64 -92.71 86.20
  delta_k (deg): -1.40 -28.75 30.16
  z = -0.3391 +0.0955 i, |z| 0.3523
  theta 54.756 deg
  weights: 0.9462 0.1254 -0.0716
inertia methyl 3.097, SiCl3 370.2 amu angstrom^2
reduced inertia 3.071 amu angstrom^2
thermal rms relative spin 0.01645 rad/fs
misread fraction 10 fs 1.96e-10
misread fraction 40 fs 0.1116, sampled 0.1108
interval for 5 rms spins 12.7 fs
rms delta classical 9.46 deg
rms delta quantum 9.97 deg
rms delta in trajectory 9.08 deg
tunnelling splitting for the rigid barrier 9.95e-08 eV
quantum/classical torsional partition function 0.9994
H2 pressure 100 Torr, diameter 5 angstrom
mean time between collisions 404 ps
every check passed
```
